# Separable Poisson kernels for interpolating scaling functions

**Lecturer:** We use Gaussian units, so that $\nabla^2V=-4\pi\rho$ and a unit point charge has the potential $1/r$. No external field is applied. The density is known on a cubic grid of spacing $d$, and we want the potential at the grid points.

## Problem 1. A sum of Gaussians for 1/r

**Lecturer:** Let $r>0$ be a distance in units of $d$. Write $1/r$ as a sum of Gaussians and bound the relative error.

**Student:** I start from $1/r=(2/\sqrt\pi)\int_0^\infty e^{-r^2t^2}dt$ and put $t=e^s$:

$$\frac1r=\int_{-\infty}^{\infty}F(s)\,ds,\qquad F(s)=\frac{2}{\sqrt\pi}\exp\left(s-r^2e^{2s}\right).$$

Sampling at $s=kh$, with integer $k$ and step $h$, gives

$$S(r)=\sum_k w_k e^{-p_kr^2},\qquad w_k=\frac{2h}{\sqrt\pi}e^{kh},\qquad p_k=e^{2kh}.\tag{1}$$

But why should one step serve for short and long distances alike?

**Lecturer:** $F$ is smooth and decays at least exponentially at both ends, so Poisson's summation formula gives $S=\sum_m\hat F(2\pi m/h)$. The substitution $y=r^2e^{2s}$ yields

$$\hat F(\omega)=\int F(s)e^{-i\omega s}ds=\frac{r^{-1+i\omega}}{\sqrt\pi}\,\Gamma\!\left(\frac{1-i\omega}{2}\right).$$

The term $m=0$ is $1/r$, and the others combine in conjugate pairs:

$$rS(r)-1=\frac{2}{\sqrt\pi}\sum_{m\ge1}\operatorname{Re}\left[\Gamma\!\left(\frac12-\frac{i\pi m}{h}\right)r^{2\pi im/h}\right].$$

The distance enters through a phase. With $|\Gamma(\tfrac12+iy)|^2=\pi/\cosh\pi y$ and $\cosh x\ge e^x/2$, a geometric series bounds the error for every $r>0$:

$$|rS(r)-1|\le\varepsilon=\frac{2\sqrt2\,\eta}{1-\eta},\qquad \eta=e^{-\pi^2/(2h)}.\tag{2}$$

**Student:** That is still an infinite sum.

**Lecturer:** Keep $k_1\le k\le k_2$. The terms below $k_1$ contribute at most $(2/\sqrt\pi)\,re^{k_1h}$ to $rS$, as you see by replacing their Gaussians by 1 and using $h<e^h-1$. If $r^2p_{k_2}\ge\frac12$, then $F$ decreases beyond $k_2h$, so the terms above $k_2$ contribute at most the integral, $\operatorname{erfc}(re^{k_2h})$.

Choose $h=\frac12\ln2$, which makes $p_k=2^k$ and $\varepsilon$ = 1.85 × 10⁻⁶. With $k_1$ = −56 and $k_2$ = 24 there are 81 Gaussians. Between $r_{\min}$ = 0.001 and $r_{\max}$ = 100 the three bounds add up to a relative error of at most 2.28 × 10⁻⁶.

## Problem 2. The kernel for free boundaries

**Lecturer:** An interpolating scaling function $\varphi$ of even order $N$ is continuous and even, and it vanishes for $|u|\ge N-1$. It obeys $\varphi(j)=\delta_{j0}$ at the integers, its integer translates reproduce polynomials of degree below $N$, and it satisfies the refinement relation

$$\varphi(u)=\sum_jc_j\,\varphi(2u-j).\tag{3}$$

For $N=2$ it is the hat function $1-|u|$ on $[-1,1]$, with $c_0=1$ and $c_{\pm1}=\frac12$. For $N=4$, the Deslauriers–Dubuc function, the nonzero coefficients are $c_0=1$, $c_{\pm1}=\frac9{16}$ and $c_{\pm3}=-\frac1{16}$. Find the moments of $\varphi$, and reduce the potential of an isolated density to one-dimensional integrals.

**Student:** Reproducing the polynomial $(u-y)^l$ in $y$ at the point $y=u$ gives $\sum_j(u-j)^l\varphi(u-j)=\delta_{l0}$. Integrating over $0\le u\le1$ joins the pieces:

$$\int u^l\varphi(u)\,du=\delta_{l0},\qquad 0\le l<N.\tag{4}$$

Because $\varphi$ interpolates, the expansion coefficients are the samples themselves:

$$\rho(\mathbf r)=\sum_{\mathbf j}\rho_{\mathbf j}\,\varphi(x/d-j_1)\,\varphi(y/d-j_2)\,\varphi(z/d-j_3).$$

By (4), this density has the same charge and dipole moment as point charges $d^3\rho_{\mathbf j}$ on the grid. Its potential is the discrete convolution $V_{\mathbf i}=\sum_{\mathbf j}W_{\mathbf i-\mathbf j}\,\rho_{\mathbf j}$, with

$$W_{\mathbf n}=d^2\int\frac{\varphi(u_1)\varphi(u_2)\varphi(u_3)}{|\mathbf n-\mathbf u|}\,d^3u.$$

I see no gain yet. That is a three-dimensional integral for each $\mathbf n$.

**Lecturer:** Insert (1). Each Gaussian factorises along the three axes:

$$W_{\mathbf n}\simeq d^2\sum_{k=k_1}^{k_2}w_k\,I_{n_1}(p_k)\,I_{n_2}(p_k)\,I_{n_3}(p_k),\qquad I_n(p)=\int\varphi(u)\,e^{-p(u-n)^2}du.\tag{5}$$

One table $I_n(p_k)$ therefore supplies the whole kernel.

**Student:** But the integral can reach $r=0$, where a finite sum of Gaussians stays finite and $1/r$ diverges.

**Lecturer:** The truncated sum lies between 0 and $(1+\varepsilon)/r$, so for $\varepsilon\le1$ it differs from $1/r$ by at most $1/r$. The ball $r<r_{\min}$ then contributes an error of at most $2\pi r_{\min}^2d^2\max|\varphi|^3$. Outside it the relative bound of Problem 1 applies to the integrand, provided all distances stay below $r_{\max}$.

Try the singular entry $\mathbf n=\mathbf 0$ with the hat function, for which $I_0(p)=\sqrt{\pi/p}\,\operatorname{erf}\sqrt p-(1-e^{-p})/p$. Equation (5) gives $W_{\mathbf 0}/d^2$ = 1.88231, and direct integration gives 1.88231.

**Student:** For $N=4$ you gave me no formula for $\varphi$. How do I integrate it against a narrow Gaussian?

**Lecturer:** Insert (3) and substitute $v=2u-j$:

$$I_n(p)=\frac12\sum_jc_j\,I_{2n-j}(p/4).\tag{6}$$

With our step, $p_k/4=p_{k-2}$, so narrow Gaussians follow from wider ones in the same table. To start, expand a wide Gaussian about $u=0$. Its fourth derivative is bounded by $12p^2$, so Taylor's theorem and (4) give

$$\left|I_n(p)-e^{-pn^2}\right|\le\frac{p^2}{2}\int u^4|\varphi(u)|\,du.$$

## Problem 3. Surfaces and wires

**Lecturer:** A surface is periodic in $x$ and $y$ and open in $z$. A wire is periodic in $z$ and open in $x$ and $y$. Expand $\rho=\sum_{\mathbf G}\rho_{\mathbf G}\,e^{i\mathbf G\cdot\mathbf r}$ in the periodic directions, and likewise $V$. Find the Green function $g$ for which $V_{\mathbf G}$ is the convolution of $g$ with $\rho_{\mathbf G}$ in the open directions. Distances now carry their units, and $\mu=|\mathbf G|$.

**Student:** By the convolution theorem, $g$ is the Fourier transform of $1/r$ along the periodic directions. Under the $t$ integral, each such direction turns its Gaussian into $(\sqrt\pi/t)\,e^{-\mu_i^2/4t^2}$, where $\mu_i$ is that component of $\mathbf G$. For a surface with $\mu>0$,

$$g_{\rm s}(\mu,z)=2\sqrt\pi\int_0^\infty\frac{dt}{t^2}\,e^{-\mu^2/4t^2-z^2t^2}=\frac{2\pi}{\mu}e^{-\mu|z|}.\tag{7}$$

Here I put $v=1/t$ and used $\int_0^\infty e^{-Bv^2-C/v^2}dv=\frac12\sqrt{\pi/B}\,e^{-2\sqrt{BC}}$. For a wire, with $R^2=x^2+y^2$, the substitution $t^2=(\mu/2R)e^v$ gives a modified Bessel function:

$$g_{\rm w}(\mu,R)=2\int_0^\infty\frac{dt}{t}\,e^{-\mu^2/4t^2-R^2t^2}=\int_{-\infty}^\infty e^{-\mu R\cosh v}dv=2K_0(\mu R).\tag{8}$$

Both diverge as $\mu\to0$, yet the Fourier series contains $\mathbf G=0$.

**Lecturer:** Look at the form of the divergence. Up to terms that vanish in the limit, $g_{\rm s}$ is $2\pi/\mu-2\pi|z|$ and $g_{\rm w}$ is $-2\ln(\mu R/2)-2\gamma$, with Euler's constant $\gamma$. The divergent parts do not depend on position, so they multiply the total charge of a cell. We require neutral cells, and there remain

$$g_{\rm s}(0,z)=-2\pi|z|,\qquad g_{\rm w}(0,R)=-2\ln R.\tag{9}$$

These solve Poisson's equation for a unit sheet and a unit line of charge. Neutrality also removes the unit of length in the logarithm.

The first integrand in (8) still factorises in $x$ and $y$. With $td=e^s$, the wire kernel on the grid for $\mu>0$ is thus built from the integrals of Problem 2:

$$W^{\rm w}_{n_1n_2}(\mu)=2d^2\int_{-\infty}^\infty\exp\left(-\tfrac14\mu^2d^2e^{-2s}\right)I_{n_1}(e^{2s})\,I_{n_2}(e^{2s})\,ds.$$

## Problem 4. The surface kernel on the grid

**Lecturer:** Expand $\rho_{\mathbf G}(z)$ in scaling functions of order 4 at the points $z_j=jd$. Find the kernel, and the potential on both sides of a neutral layer.

**Student:** Equations (7) and (9) give $V_{\mathbf G}(z_i)=\sum_j\kappa_{i-j}(\mu)\,\rho_{\mathbf G}(z_j)$. With $\beta=\mu d$,

$$\kappa_n(\mu)=\frac{2\pi d}{\mu}J_n(\beta),\qquad J_n(\beta)=\int\varphi(u)\,e^{-\beta|n-u|}du,$$

$$\kappa_n(0)=-2\pi d^2D_n,\qquad D_n=\int\varphi(u)\,|n-u|\,du.$$

Both are even in $n$. For $|n|\ge3$, $n-u$ keeps its sign on the support of $\varphi$, so

$$D_n=|n|,\qquad J_n(\beta)=e^{-\beta|n|}\Phi(\beta),\qquad\Phi(\beta)=\int\varphi(u)\,e^{\beta u}du.\tag{10}$$

But for smaller $|n|$ the kink lies inside the support, and the moments no longer fix the integral.

**Lecturer:** Refinement does. The substitution that gave (6) now gives

$$D_n=\frac14\sum_jc_jD_{2n-j},\qquad J_n(\beta)=\frac12\sum_jc_jJ_{2n-j}(\beta/2).$$

With (10), the first relation closes on three unknowns:

$$8D_0=3D_1-1,\qquad 28D_1=8D_2+11,\qquad 64D_2=129-D_1.$$

Hence $D_0$ = 0.23667, $D_1$ = 0.96444 and $D_2$ = 2.0006. The second relation starts from $J_n=1-\beta D_n+O(\beta^2)$ at small $\beta$.

Refinement also gives $\Phi(\beta)=M(\beta/2)\,\Phi(\beta/2)$, where

$$M(\beta)=\frac12\sum_jc_je^{j\beta}=\frac12+\frac9{16}\cosh\beta-\frac1{16}\cosh3\beta=1-\frac3{16}\beta^4+O(\beta^6).$$

Iterate, using $\Phi(0)=1$ and $\sum_{m\ge1}2^{-4m}=\frac1{15}$:

$$\Phi(\beta)=\prod_{m\ge1}M(\beta/2^m)=1-\frac{\beta^4}{80}+O(\beta^6).\tag{11}$$

**Student:** Then take a point three or more steps above the last nonzero sample. There $D_{i-j}=i-j$, and the part proportional to $i$ cancels if the samples sum to zero. Below the layer the sign reverses. The planar average $V_0$ is therefore constant on each side:

$$V_0=\pm2\pi P,\qquad\Delta V=4\pi P,\qquad P=d\sum_jz_j\,\rho_0(z_j).\tag{12}$$

Here $P$ is the dipole moment per area, and $\Delta V$ is the potential above minus the potential below.

## Problem 5. A dipolar LiF monolayer

**Lecturer:** Take one (001) layer of rock-salt LiF and assume that it keeps the bulk spacing. The compiled room-temperature lattice constant is $a$ = 4.028 Å (listed in *Compression behavior of lithium fluoride*, NSF PAR). The square cell has side $\ell=a/\sqrt2$ = 2.848 Å and area $A=\ell^2$. Find the potential step, the planar average at the Li plane, and the longest-wavelength lateral modulation above the layer.

**Student:** With spherical ions in one plane, $P$ vanishes and there is no step.

**Lecturer:** So we assume a buckling $\delta$ = 0.2 Å, with Li at $(0,0,\delta/2)$ and F at $(\ell/2,\ell/2,-\delta/2)$. We also assume rigid Gaussian ions of standard deviation $\sigma$ = 0.3 Å, with charge $+q$ on Li and $-q$ on F, where $q$ is the elementary charge. The results belong to this model. To obtain volts, replace $q$ by $q/4\pi\varepsilon_0$.

**Student:** Let $\nu$ be the normalised one-dimensional Gaussian of that width. For $\mathbf G=(2\pi/\ell)(m_1,m_2)$,

$$\rho_{\mathbf G}(z)=\frac qA\,e^{-\mu^2\sigma^2/2}\left[\nu(z-\delta/2)-(-1)^{m_1+m_2}\,\nu(z+\delta/2)\right].$$

I want continuum formulas to check the grid against. Convolution with (9) gives

$$V_0(z)=-\frac{2\pi q}{A}\left[f(z-\delta/2)-f(z+\delta/2)\right],\qquad f(z)=z\operatorname{erf}\frac{z}{\sqrt2\,\sigma}+2\sigma^2\nu(z).$$

Since $f(z)\to|z|$ far away, $\Delta V=4\pi q\delta/A$.

The four shortest nonzero vectors $\mathbf G$ have $\mu=2\pi/\ell$ and odd $m_1+m_2$, so the two ions add. Above the layer I replace $|z-z'|$ by $z-z'$ in (7). The integral $\int\nu(z')e^{\mu z'}dz'=e^{\mu^2\sigma^2/2}$ then cancels the form factor and leaves the point-charge amplitude

$$V_{10}(z)=\frac{4\pi q}{A\mu}\cosh\frac{\mu\delta}{2}\;e^{-\mu z}.$$

These four waves make the modulation $2V_{10}(z)\left[\cos(2\pi x/\ell)+\cos(2\pi y/\ell)\right]$, with decay length $1/\mu$ = 0.453 Å.

**Lecturer:** Now apply the kernels of Problem 4 with $d$ = 0.1 Å, keeping the samples with $|j|\le$ 22. The samples of $\rho_0$ are odd in $j$, so they sum to zero. The height $z_*$ = 2.5 Å lies three steps above the last sample, so (10) and (12) apply there.

| Quantity | Grid kernel | Continuum formula |
|---|---|---|
| $\Delta V$ (V) | 4.46111 | 4.46111 |
| $V_0(\delta/2)$ (V) | 0.571992 | 0.572209 |
| $V_{10}(z_*)$ (mV) | 41.7007 | 41.7020 |

**Student:** The steps agree, but the last row is off by a fraction 2.97 × 10⁻⁵. Is that an error from the boundary?

**Lecturer:** It is the interpolation factor $\Phi$ in (10). Here $\beta$ = 0.221, and the leading term of (11) gives a deficit $\beta^4/80$ = 2.96 × 10⁻⁵. Halving $d$ divides that term by 16. The step carries no such factor, because (4) preserves the charge and the dipole moment.

**Student:** Then why not make $z$ periodic too and leave a wide vacuum?

**Lecturer:** The equation $V_0''=-4\pi\rho_0$ fixes $V_0$ up to a linear function. If a period $L$ contains the whole layer, periodicity forces that function to cancel the step, so it adds $-\Delta V\,z/L$. The layer then sits in a field $E_z=\Delta V/L$, which is 0.223 V/Å for $L$ = 20 Å and falls off as $1/L$. With the surface kernel, (12) makes the planar-averaged field vanish on both sides, and the vacuum on the Li side of the model layer lies 4.46 V above the vacuum on the F side.